# Sheet resistance of a half-recrystallized film: the geometric mean: verification in Python

```python
# Result under test: a large two-phase film whose pattern is statistically
# isotropic and unchanged in its statistics by exchange of the phases has
# sheet resistance sqrt(R1*R2), not the linear average (R1+R2)/2.
# R1, G1 = 1/R1: fine-grained phase; R2, G2 = 1/R2: recrystallized phase.
# The effective tensor G* is defined by <K> = G* <E>, with K the sheet current
# and E the field. It is found from node potentials on a periodic square mesh
# (bilinear finite elements), without use of the quarter-turn argument.
import itertools
import numpy as np
from scipy import constants as const
from scipy.sparse import coo_matrix
from scipy.sparse.linalg import splu

STIFF = np.array([[1.0, -1.0], [-1.0, 1.0]])
MASS = np.array([[2.0, 1.0], [1.0, 2.0]]) / 6
SLOPE = np.array([[-0.5, -0.5], [0.5, 0.5]])
K_XX = np.kron(MASS, STIFF)
K_YY = np.kron(STIFF, MASS)
K_XY = np.kron(SLOPE.T, SLOPE) + np.kron(SLOPE, SLOPE.T)
CORNERS = np.array([[0, 0], [1, 0], [0, 1], [1, 1]], dtype=float)


def effective_tensor(gxx, gyy=None, gxy=None):
    """Effective sheet conductance tensor of a periodic n x n pixel map."""
    n = gxx.shape[0]
    gyy = gxx if gyy is None else gyy
    local = (gxx.ravel()[:, None, None] * K_XX
             + gyy.ravel()[:, None, None] * K_YY)
    if gxy is not None:
        local = local + gxy.ravel()[:, None, None] * K_XY
    iy, ix = np.divmod(np.arange(n * n), n)
    right, up = (ix + 1) % n, (iy + 1) % n
    nodes = np.stack([iy * n + ix, iy * n + right,
                      up * n + ix, up * n + right], axis=1)
    rows = np.repeat(nodes, 4, axis=1).ravel()
    cols = np.tile(nodes, (1, 4)).ravel()
    matrix = coo_matrix((local.ravel(), (rows, cols)),
                        shape=(n * n, n * n)).tocsc()
    force = local @ CORNERS
    load = np.stack([-np.bincount(nodes.ravel(), force[:, :, a].ravel(),
                                  minlength=n * n) for a in range(2)], axis=1)
    solver = splu(matrix[1:, 1:].tocsc(), permc_spec="MMD_AT_PLUS_A",
                  diag_pivot_thresh=0.0, options=dict(SymmetricMode=True))
    ripple = np.zeros((n * n, 2))
    ripple[1:] = solver.solve(load[1:])
    total = CORNERS + ripple[nodes]
    return np.einsum("eia,eib->ab", total, local @ total) / n**2


def enlarge(cells, pixels):
    return np.kron(cells, np.ones((pixels, pixels)))


def log_mean_conductance(tensor):
    return 0.5 * np.log(np.linalg.det(tensor))


def coated_disc_conductance(shell, core, fraction):
    return shell * (shell + core + fraction * (core - shell)) / (
        shell + core - fraction * (core - shell))


rng = np.random.default_rng(7)

# ---- Example: rough values for a cold-deposited white tin film ----
rho_fine, rho_coarse = 18.0, 12.0        # micro-ohm cm, rough
thickness_nm, region_um = 500.0, 10.0
R1 = rho_fine * 1e-8 / (thickness_nm * 1e-9)
R2 = rho_coarse * 1e-8 / (thickness_nm * 1e-9)
G1, G2 = 1 / R1, 1 / R2
R_geo, R_lin = np.sqrt(R1 * R2), (R1 + R2) / 2
R_par = 2 / (G1 + G2)
f_apparent = np.sqrt(R1) / (np.sqrt(R1) + np.sqrt(R2))

# ---- Exchange relation on a skew, anisotropic pattern, contrast 4 ----
skew = np.zeros((8, 8))
skew[0, 2:8] = 1
for i in range(1, 6):
    skew[i, i] = skew[i, i + 1] = 1
skew = enlarge(skew, 16)
T_direct = effective_tensor(1 + 3 * skew)
T_swapped = effective_tensor(4 - 3 * skew)
T_predicted = 4 * T_direct / np.linalg.det(T_direct)
assert abs(T_direct[0, 1]) > 0.01
assert T_direct[0, 0] - T_direct[1, 1] > 0.05
swap_error = np.max(np.abs(T_swapped - T_predicted)) / T_swapped[0, 0]
assert swap_error < 0.01                  # corner error of the mesh

# ---- Checkerboard, contrast 4, with mesh refinement ----
board = np.array([[0.0, 1.0], [1.0, 0.0]])
board_R = []
for pixels in (16, 32, 64):
    tensor = effective_tensor(1 / (4 - 3 * enlarge(board, pixels)))
    board_R.append(np.linalg.inv(tensor)[0, 0])
board_errors = np.abs(np.array(board_R) - 2.0)
assert board_errors[2] < board_errors[1] < board_errors[0]
assert board_errors[2] / 2 < 0.01         # slow convergence at corners

# ---- Checkerboard with the tin values, and the apparent fraction ----
tin_board = G1 + (G2 - G1) * enlarge(board, 40)
T_board = effective_tensor(tin_board)
R_board = np.linalg.inv(T_board)[0, 0]
assert abs(R_board / R_geo - 1) < 0.002
f_board = (R1 - R_board) / (R1 - R2)
assert abs(f_board - f_apparent) < 0.005

# ---- Stripes: half transformed, but not isotropic ----
stripes = enlarge(np.array([[0.0, 1.0], [0.0, 1.0]]), 8)
R_stripes = np.linalg.inv(effective_tensor(G1 + (G2 - G1) * stripes))
assert abs(R_stripes[0, 0] / R_lin - 1) < 1e-8
assert abs(R_stripes[1, 1] / R_par - 1) < 1e-8

# ---- Every pattern of a 3 x 3 periodic cell ----
logs, counts = [], []
for bits in itertools.product((0.0, 1.0), repeat=9):
    cells = np.array(bits).reshape(3, 3)
    tensor = effective_tensor(G1 + (G2 - G1) * enlarge(cells, 8))
    share = cells.mean()
    R_xx = np.linalg.inv(tensor)[0, 0]
    assert R_xx <= (1 - share) * R1 + share * R2 + 1e-9
    logs.append(log_mean_conductance(tensor))
    counts.append(cells.sum())
logs, counts = np.array(logs), np.array(counts)
R_all_patterns = np.exp(-logs.mean())
assert abs(R_all_patterns / R_geo - 1) < 0.003   # mesh error


def weighted_log(f):
    return np.sum(f**counts * (1 - f)**(9 - counts) * logs)


assert abs(weighted_log(0.3) + weighted_log(0.7) - np.log(G1 * G2)) < 0.006

# ---- Larger random patterns at fixed transformed fraction ----
# The fixed fraction keeps the scatter small: with each region assigned
# independently at even odds, R would scatter by about 2 %.
side, pixels, samples = 10, 6, 16


def random_cells(fraction):
    flat = np.zeros(side * side)
    flat[:round(fraction * side * side)] = 1
    return rng.permutation(flat).reshape(side, side)


R_random, half_patterns, half_logs, half_R = {}, [], [], []
for fraction in (0.25, 0.5, 0.75):
    values = []
    for _ in range(samples):
        cells = random_cells(fraction)
        tensor = effective_tensor(G1 + (G2 - G1) * enlarge(cells, pixels))
        values.append(log_mean_conductance(tensor))
        if fraction == 0.5:
            half_patterns.append(cells)
            half_logs.append(values[-1])
            half_R.extend(np.diag(np.linalg.inv(tensor)))
    R_random[fraction] = np.exp(-np.mean(values))
assert abs(R_random[0.5] / R_geo - 1) < 0.003
assert R_lin / R_random[0.5] - 1 > 0.015
assert abs(R_random[0.25] * R_random[0.75] / (R1 * R2) - 1) < 0.006
specimen_scatter = np.std(half_R) / np.mean(half_R)

# ---- Coated discs: half transformed, but not exchange-symmetric ----
n = 160
axis = (np.arange(n) + 0.5) / n - 0.5
radius = np.hypot(axis[:, None], axis[None, :])
disc_R = []
for shell, core in ((0.25, 1.0), (1.0, 0.25)):
    outside = coated_disc_conductance(shell, core, 0.5)
    disc_map = np.where(radius < 0.45 * np.sqrt(0.5), core,
                        np.where(radius < 0.45, shell, outside))
    found = effective_tensor(disc_map)[0, 0]
    assert abs(found / outside - 1) < 0.01       # staircase disc edges
    assert abs(outside / 0.5 - 1) > 0.05
    disc_R.append(1 / outside)
R_islands = 1 / coated_disc_conductance(G1, G2, 0.5)
R_remnants = 1 / coated_disc_conductance(G2, G1, 0.5)

# ---- Neglected: anisotropy of single tin grains ----
grain_ratio = 1.4                        # rho along c over rho along a, rough
g_c, g_a = G2 / np.sqrt(grain_ratio), G2 * np.sqrt(grain_ratio)


def grain_film(cells):
    angle = rng.uniform(0, np.pi, cells.shape)
    c, s = np.cos(angle), np.sin(angle)
    gxx = np.where(cells > 0, g_c * c**2 + g_a * s**2, G1)
    gyy = np.where(cells > 0, g_c * s**2 + g_a * c**2, G1)
    gxy = np.where(cells > 0, (g_c - g_a) * s * c, 0.0)
    return effective_tensor(*(enlarge(m, pixels) for m in (gxx, gyy, gxy)))


full_film = log_mean_conductance(grain_film(np.ones((side, side))))
assert abs(full_film - np.log(G2)) < 0.004
grain_shifts = [log_mean_conductance(grain_film(cells)) - value
                for cells, value in zip(half_patterns, half_logs)]
grain_effect = np.max(np.abs(grain_shifts))

# ---- Neglected: walls inclined at 45 degrees through the thickness ----
# The conductance is averaged through the thickness. This ignores the change
# of the field with depth and overstates the shift: a 3D solution gives
# about 0.08 %.
# The ramp is one thickness wide: 2 of the 40 pixels across a region.
assert abs(thickness_nm / (1000 * region_um) - 2 / 40) < 1e-12
ramp = tin_board
for direction in (0, 1):
    ramp = (0.5 * ramp + 0.25 * np.roll(ramp, 1, direction)
            + 0.25 * np.roll(ramp, -1, direction))
wall_tilt_effect = abs(log_mean_conductance(effective_tensor(ramp))
                       - log_mean_conductance(T_board))

# ---- Neglected: wall resistance and mean free path (free electrons) ----
density_g_cm3, molar_mass_g, valence = 7.3, 118.71, 4
electron_density = valence * density_g_cm3 * 1e6 / molar_mass_g * const.N_A
rho_times_path = (const.hbar * (3 * np.pi**2)**(1 / 3)
                  / (const.e**2 * electron_density**(2 / 3)))
path_nm = rho_times_path / (rho_coarse * 1e-8) * 1e9
reflection = 0.5                         # rough
wall_resistance = 4 / 3 * rho_times_path * reflection / (1 - reflection)
fine_grain_nm = wall_resistance / ((rho_fine - rho_coarse) * 1e-8) * 1e9
wall_effect = (wall_resistance / (2 * region_um * 1e-6)
               / (np.sqrt(rho_fine * rho_coarse) * 1e-8))

# ---- Neglected: temperature drift; same added resistivity in both phases ----
temperature_coefficient = 0.0045         # per K, recrystallized film, rough
drift_K = (R_lin - R_geo) / (temperature_coefficient * R2)

print("TIN FILM (rough input values)")
print(f"resistivity, fine-grained: {rho_fine:.1f} micro-ohm cm")
print(f"resistivity, recrystallized: {rho_coarse:.1f} micro-ohm cm")
print(f"thickness: {thickness_nm:.0f} nm; region size: {region_um:.0f} um")
print(f"R1: {R1:.4f} ohm/sq")
print(f"R2: {R2:.4f} ohm/sq")
print(f"geometric mean: {R_geo:.4f} ohm/sq")
print(f"linear (arithmetic) mean: {R_lin:.4f} ohm/sq")
print(f"parallel (harmonic) mean: {R_par:.4f} ohm/sq")
print(f"linear mean too high by: {100 * (R_lin / R_geo - 1):.2f} %")
print(f"apparent fraction at one half: {f_apparent:.4f}")
print("COMPUTED PATTERNS, TIN VALUES")
print(f"checkerboard: {R_board:.5f} ohm/sq")
print(f"apparent fraction, checkerboard: {f_board:.4f}")
print(f"stripes, across: {R_stripes[0, 0]:.4f} ohm/sq")
print(f"stripes, along: {R_stripes[1, 1]:.4f} ohm/sq")
print(f"number of 3x3 patterns: {len(logs)}")
print(f"their geometric average: {R_all_patterns:.5f} ohm/sq")
print(f"random patterns per fraction: {samples}, {side}x{side} regions")
for fraction, value in R_random.items():
    straight = (1 - fraction) * R1 + fraction * R2
    print(f"fraction {fraction:.2f}: random {value:.4f}, "
          f"linear {straight:.4f} ohm/sq")
print(f"coated recrystallized islands: {R_islands:.5f} ohm/sq")
print(f"coated fine-grained remnants: {R_remnants:.5f} ohm/sq")
print("MODEL FILM, R1 = 4, R2 = 1 (units of R2)")
print(f"geometric mean: {np.sqrt(4.0):.3f}; linear mean: {(4 + 1) / 2:.3f}")
print(f"apparent fraction at one half: {2 / (2 + 1):.4f}")
for pixels_used, value in zip((16, 32, 64), board_R):
    print(f"checkerboard, {pixels_used} pixels per square: {value:.4f}")
print(f"coated low-resistance islands: {disc_R[0]:.4f}")
print(f"coated high-resistance islands: {disc_R[1]:.4f}")
print(f"exchange relation, largest error: {100 * swap_error:.3f} %")
print("NEGLECTED EFFECTS, TIN FILM")
print(f"grain resistivity ratio c/a (rough): {grain_ratio:.1f}")
print(f"grain anisotropy, largest shift: {100 * grain_effect:.3f} %")
print(f"45-degree walls, depth-averaged: {100 * wall_tilt_effect:.3f} %")
print(f"no exchange symmetry (islands): {100 * (R_islands / R_geo - 1):.3f} %")
print(f"scatter, 100 um, area exactly half: {100 * specimen_scatter:.2f} %")
print(f"free-electron mean free path: {path_nm:.1f} nm")
print(f"path / region size: {path_nm / (1000 * region_um):.1e}")
print(f"wall reflection (rough): {reflection:.1f}")
print(f"free-electron wall resistance x area: {wall_resistance:.1e} ohm m^2")
print(f"fine grain size implied (free electrons): {fine_grain_nm:.0f} nm")
print(f"free-electron phase-wall resistance adds: {100 * wall_effect:.3f} %")
print(f"temperature coefficient (rough): {temperature_coefficient:.4f} per K")
print(f"drift that imitates the departure (rough): {drift_K:.1f} K")
print("OK")
```

Output:

```
TIN FILM (rough input values)
resistivity, fine-grained: 18.0 micro-ohm cm
resistivity, recrystallized: 12.0 micro-ohm cm
thickness: 500 nm; region size: 10 um
R1: 0.3600 ohm/sq
R2: 0.2400 ohm/sq
geometric mean: 0.2939 ohm/sq
linear (arithmetic) mean: 0.3000 ohm/sq
parallel (harmonic) mean: 0.2880 ohm/sq
linear mean too high by: 2.06 %
apparent fraction at one half: 0.5505
COMPUTED PATTERNS, TIN VALUES
checkerboard: 0.29393 ohm/sq
apparent fraction, checkerboard: 0.5506
stripes, across: 0.3000 ohm/sq
stripes, along: 0.2880 ohm/sq
number of 3x3 patterns: 512
their geometric average: 0.29390 ohm/sq
random patterns per fraction: 16, 10x10 regions
fraction 0.25: random 0.3254, linear 0.3300 ohm/sq
fraction 0.50: random 0.2939, linear 0.3000 ohm/sq
fraction 0.75: random 0.2654, linear 0.2700 ohm/sq
coated recrystallized islands: 0.29455 ohm/sq
coated fine-grained remnants: 0.29333 ohm/sq
MODEL FILM, R1 = 4, R2 = 1 (units of R2)
geometric mean: 2.000; linear mean: 2.500
apparent fraction at one half: 0.6667
checkerboard, 16 pixels per square: 1.9871
checkerboard, 32 pixels per square: 1.9943
checkerboard, 64 pixels per square: 1.9975
coated low-resistance islands: 2.1538
coated high-resistance islands: 1.8571
exchange relation, largest error: 0.044 %
NEGLECTED EFFECTS, TIN FILM
grain resistivity ratio c/a (rough): 1.4
grain anisotropy, largest shift: 0.256 %
45-degree walls, depth-averaged: 0.153 %
no exchange symmetry (islands): 0.206 %
scatter, 100 um, area exactly half: 0.18 %
free-electron mean free path: 3.8 nm
path / region size: 3.8e-04
wall reflection (rough): 0.5
free-electron wall resistance x area: 6.1e-16 ohm m^2
fine grain size implied (free electrons): 10 nm
free-electron phase-wall resistance adds: 0.021 %
temperature coefficient (rough): 0.0045 per K
drift that imitates the departure (rough): 5.6 K
OK
```
